Dear colleague,

The polarisation you quote for a ferroelectric crystal is a difference between two states, and the calculation supplies each state only up to a multiple of a quantum. This letter derives the difference from the current that flows between the states, and then the condition under which separate calculations can be joined into it. The case in view is tetragonal BaTiO$_3$ with its polar axis along $z$.

\section*{1. Premises and conventions}

The elementary charge is $e>0$, so an electron carries $-e$. The cell has edges $a,a,c$ and volume $V=a^2c$, all held fixed. Nucleus $s$ has the integer charge $Z_se$ and moves along $z$:
\begin{equation}
z_s(\lambda)=z_s^0+\lambda u_s,\qquad -1\le\lambda\le 1 .
\end{equation}
Here $\lambda=1$ is the ``up'' state, $\lambda=-1$ the ``down'' state and $\lambda=0$ the nonpolar reference, in which every nucleus lies at height $0$ or $c/2$ and the mirror $z\to-z$ is a symmetry.

I assume the following along the whole path:
\begin{itemize}
\item The macroscopic electric field is zero, and the cell is neutral.
\item The electrons obey a one-particle Hamiltonian that is smooth in $\lambda$, depends on time only through $\lambda$, and is symmetric under time reversal.
\item A gap separates $N$ occupied bands from the empty ones at every wavevector. Each spin state counts as one band.
\item The motion is slow, so that terms beyond first order in $\dot\lambda=d\lambda/dt$ drop out of the transported charge.
\end{itemize}

Polarisation changes are defined by the macroscopic current density, $dP/dt=J$, with $P$ and $J$ the $z$ components. Hence
\begin{equation}
P_{\rm eff}\equiv\int_0^1\frac{dP}{d\lambda}\,d\lambda ,\qquad \frac{dP}{d\lambda}=\frac{J}{\dot\lambda}.
\label{def}
\end{equation}

\section*{2. The current of a slowly changing insulator}

Let $H$ be the Hamiltonian acting on cell-periodic functions at wavevector $\mathbf k$, let $\Pi$ be the projector on its occupied states, and write $k$ for $k_z$. With zero field, $\mathbf k$ is conserved. The density matrix is $\rho=\Pi+\delta\rho$, with $\delta\rho$ of first order in $\dot\lambda$. The equation of motion $i\hbar\,\partial_t\rho=[H,\rho]$ gives, at first order,
\begin{equation}
i\hbar\dot\lambda\,\partial_\lambda\Pi=[H,\delta\rho].
\end{equation}
For an empty state $m$ and an occupied state $n$ this reads
\begin{equation}
\langle m|\delta\rho|n\rangle=\frac{i\hbar\dot\lambda\,\langle m|\partial_\lambda\Pi|n\rangle}{E_m-E_n}.
\label{drho}
\end{equation}
The gap keeps the denominator away from zero. Since $\rho^2=\rho$, the first-order condition $\Pi\,\delta\rho+\delta\rho\,\Pi=\delta\rho$ removes the occupied--occupied and empty--empty blocks, so (\ref{drho}) and its conjugate are all of $\delta\rho$.

The velocity is $v=\hbar^{-1}\partial_kH$. Differentiating $[H,\Pi]=0$ with respect to $k$ and taking the element between $n$ and $m$ gives
\begin{equation}
\langle n|\partial_kH|m\rangle=(E_n-E_m)\langle n|\partial_k\Pi|m\rangle .
\end{equation}
The energy differences cancel in the product with (\ref{drho}), leaving
\begin{equation}
{\rm Tr}(\delta\rho\,v)=2\dot\lambda\,{\rm Im}\,{\rm Tr}(\Pi\,\partial_k\Pi\,\partial_\lambda\Pi).
\end{equation}
The zeroth-order term is ${\rm Tr}(\Pi\,\partial_kH)=\partial_k{\rm Tr}(\Pi H)$, because $\partial_k\Pi$ connects only occupied with empty states while $H$ does not connect them. It is the derivative of a periodic function and integrates to zero over the Brillouin zone. Adding the nuclear current, we have
\begin{equation}
\frac{dP}{d\lambda}=\frac eV\sum_sZ_su_s-2e\int\!\frac{d^3k}{(2\pi)^3}\,{\rm Im}\,{\rm Tr}(\Pi\,\partial_k\Pi\,\partial_\lambda\Pi).
\label{current}
\end{equation}
This expression contains projectors and no wavefunction phases. It has no branch ambiguity.

\section*{3. Where the quantum enters}

Time-reversal symmetry makes the Chern numbers of the occupied bands vanish. One can then choose orthonormal occupied functions $|u_n\rangle$ that are smooth in $\mathbf k$ and $\lambda$ and satisfy $u_{n,\mathbf k+\mathbf G}=e^{-i\mathbf G\cdot\mathbf r}u_{n,\mathbf k}$ for every reciprocal lattice vector $\mathbf G$. In terms of these functions
\begin{equation}
{\rm Tr}(\Pi\,\partial_k\Pi\,\partial_\lambda\Pi)=\sum_n\langle\partial_ku_n|(1-\Pi)|\partial_\lambda u_n\rangle .
\end{equation}
The part with $\Pi$ is a double sum of $\langle\partial_ku_n|u_{n'}\rangle\langle u_{n'}|\partial_\lambda u_n\rangle$. Orthonormality shows that complex conjugation merely exchanges $n$ and $n'$, so this sum is real and leaves the imaginary part unchanged. Moreover,
\begin{equation}
2\,{\rm Im}\langle\partial_ku_n|\partial_\lambda u_n\rangle=\partial_\lambda\big(i\langle u_n|\partial_ku_n\rangle\big)-\partial_k\big(i\langle u_n|\partial_\lambda u_n\rangle\big).
\label{curl}
\end{equation}
The last term is the $k$ derivative of a periodic function and integrates to zero. What remains is a total derivative in $\lambda$, so (\ref{current}) is the derivative of
\begin{equation}
P(\lambda)=\frac eV\sum_sZ_sz_s(\lambda)-\frac{e}{(2\pi)^3}\int\!dk_x\,dk_y\,\varphi,\qquad
\varphi=\int_0^{2\pi/c}\!dk\sum_n i\langle u_n|\partial_ku_n\rangle .
\label{formal}
\end{equation}

At a single $\lambda$, another smooth periodic choice of the $|u_n\rangle$ can change $\varphi$ by $2\pi$ times an integer, the same integer for all $k_x,k_y$. The transverse zone has area $(2\pi/a)^2$, so $P$ changes by a multiple of
\begin{equation}
P_q=\frac{e}{a^2}.
\label{quantum}
\end{equation}
Naming a nucleus one cell higher changes $P$ by $eZ_sc/V=Z_sP_q$, again a multiple. A separate calculation at one $\lambda$ therefore yields a set of values with spacing $P_q$. A \emph{branch} is a choice from these sets that is continuous in $\lambda$. On one branch, (\ref{def}) becomes $P_{\rm eff}=P(1)-P(0)$, and the constant that labels the branch cancels.

If all bands are spin-paired, their phases come in equal pairs and the electronic ambiguity is $2P_q$. The atomic numbers of Ba, Ti and O are all even, so the nuclear ambiguity is then also a multiple of $2P_q$. I adopt spin pairing for BaTiO$_3$ below, but fold values with the finer modulus $P_q$. This is permissible, since it merely discards information, and the tracking condition must then use the same modulus.

\section*{4. Half the difference between up and down}

The mirror $z\to-z$ maps each nucleus of the reference onto itself or a lattice translate. It reverses $u_s$ and therefore maps the crystal at $\lambda$ onto the crystal at $-\lambda$. It also reverses the current along $z$. The charge transported from $0$ to $-\lambda$ is thus opposite to that transported from $0$ to $\lambda$:
\begin{equation}
P(-\lambda)-P(0)=-\big[P(\lambda)-P(0)\big].
\label{odd}
\end{equation}
Setting $\lambda=1$ and subtracting gives
\begin{equation}
P_{\rm eff}=P(1)-P(0)=\tfrac12\big[P(1)-P(-1)\big]\qquad\text{on one branch}.
\label{half}
\end{equation}
If your sample followed this path between short-circuited plates normal to $z$, the charge per area through the circuit would be $2P_{\rm eff}$ in magnitude.

The reference itself need not have $P(0)=0$. The mirror requires its set of values to be unchanged under a change of sign, so $2P(0)$ is a multiple of the spacing. For spacing $P_q$ this allows both $0$ and $P_q/2$, modulo $P_q$. For spin-paired BaTiO$_3$ the spacing is $2P_q$, so $P(0)$ is a multiple of $P_q$ and reads zero when folded with $P_q$.

\section*{5. The form with effective charges}

Define the effective charge of nucleus $s$ at zero field and fixed cell by
\begin{equation}
Z_s^*(\lambda)=\frac Ve\,\frac{\partial P}{\partial z_s},
\end{equation}
where the whole sublattice $s$ moves and $P$ stays on one branch. A rigid shift of the neutral crystal transports no net charge, so $\sum_sZ_s^*=0$, and a common shift of all $u_s$ has no effect. The chain rule gives
\begin{equation}
P_{\rm eff}=\frac eV\sum_su_s\int_0^1Z_s^*(\lambda)\,d\lambda\;\approx\;\frac eV\sum_sZ_s^*(0)\,u_s .
\label{born}
\end{equation}
The first form follows from the premises. The second replaces each charge by its reference value, and becomes an equality if the charges are constant along the path. By (\ref{odd}), $dP/d\lambda$ is even in $\lambda$, so its first correction is quadratic.

\section*{6. When nearest-value tracking works}

Suppose you receive values $p_0,p_1,\dots,p_M$ computed separately at successive points $\lambda_j$, each known modulo $P_q$. Let $\Delta_j=P(\lambda_j)-P(\lambda_{j-1})$ be the true change on the continuous branch. Nearest-value tracking replaces it by
\begin{equation}
d_j=(p_j-p_{j-1})-P_q\left\lfloor\frac{p_j-p_{j-1}}{P_q}+\frac12\right\rfloor .
\label{fold}
\end{equation}
Since $p_j-p_{j-1}$ differs from $\Delta_j$ by a multiple of $P_q$, and (\ref{fold}) is unchanged by such multiples,
\begin{equation}
d_j=\Delta_j-m_jP_q,\qquad m_j=\left\lfloor\frac{\Delta_j}{P_q}+\frac12\right\rfloor .
\end{equation}
If $|\Delta_j|<P_q/2$, then $m_j=0$ and the step is correct. If $|\Delta_j|>P_q/2$, then $m_j\neq0$ and the step is wrong by at least one quantum. Summation gives
\begin{equation}
\sum_jd_j=P(\lambda_M)-P(\lambda_0)-P_q\sum_jm_j .
\end{equation}
The total is guaranteed when every step is below half a quantum. With larger steps it is right only if the integers $m_j$ happen to cancel.

The tracked steps cannot certify themselves, because $|d_j|\le P_q/2$ by construction. A bound on the slope can: if $|dP/d\lambda|\le S$, every spacing $\lambda_j-\lambda_{j-1}<P_q/(2S)$ is safe. Effective charges supply such a bound through $dP/d\lambda=(e/V)\sum_sZ_s^*u_s$.

\section*{7. Why the path must be named}

Two insulating paths with the same end points form a closed loop. Its Hamiltonian returns to itself, so the change of $P$ around it is an integer number of quanta. If the loop can be shrunk to a point without closing the gap, that integer cannot jump and is zero. Otherwise it may differ from zero.

A two-band model chain shows both cases. Take one spin state, one chain per area $a^2$, two orbitals at the same height in each cell, fixed nuclei and $H=\mathbf h\cdot\boldsymbol\sigma$ with the lower band filled. Here $\boldsymbol\sigma$ is the vector of Pauli matrices, energies are in units of the hopping between cells, $x=kc$, and
\begin{equation}
\mathbf h=\big(w_0+\tfrac12\cos\theta+\cos x,\ \sin x,\ \tfrac12\sin\theta\big).
\end{equation}
With $\Pi=\frac12(1-\mathbf h\cdot\boldsymbol\sigma/|\mathbf h|)$, equation (\ref{current}) gives for one turn of $\theta$
\begin{equation}
\frac{\Delta P}{P_q}=\frac1{4\pi}\int_0^{2\pi}\!\!d\theta\int_0^{2\pi}\!\!dx\,\frac{\mathbf h\cdot(\partial_x\mathbf h\times\partial_\theta\mathbf h)}{|\mathbf h|^3}.
\label{pump}
\end{equation}
The gap stays open on the loops with $w_0=1$ and $w_0=2$. The first encircles a gap closing and gives $-1$; the second does not and gives $0$. A value of $P_{\rm eff}$ therefore belongs to its path, and to all paths that can be deformed into it without closing the gap.

\section*{8. Numbers for tetragonal BaTiO$_3$}

The compiled lattice constants at 300 K (listed by Wikipedia) are $a=3.994$ \AA\ and $c=4.034$ \AA. They give $V=64.4$ \AA$^3$ and, from (\ref{quantum}), $P_q=1.00$ C/m$^2$. Half a quantum is 0.502 C/m$^2$.

The rest is a model on this cell. Its assumed reference charges and displacements, with Ba held in place, are:

\begin{center}
\begin{tabular}{lcc}
Nucleus & $Z_s^*(0)$ & $u_s$ (\AA)\\ \hline
Ba & $3$ & $0$\\
Ti & $7$ & $0.06$\\
O in the Ba plane & $-6$ & $-0.10$\\
O in the Ti plane (two) & $-2$ & $-0.06$
\end{tabular}
\end{center}

The charges sum to zero over the five nuclei. I further assume $Z_s^*(\lambda)=Z_s^*(0)(1-\kappa\lambda^2)$ with $\kappa=0.15$, which respects both the sum rule and the mirror. Integration gives
\begin{equation}
P(\lambda)-P(0)=P_{\rm lin}\Big(\lambda-\frac{\kappa\lambda^3}{3}\Big),\qquad P_{\rm lin}=\frac eV\sum_sZ_s^*(0)u_s .
\end{equation}
The linear estimate is $P_{\rm lin}=0.314$ C/m$^2$, and the full integral is $P_{\rm eff}=P_{\rm lin}(1-\kappa/3)=0.298$ C/m$^2$.

Now fold the model's values into the interval from $0$ to $P_q$, using the zero reading of the reference found in Section 4, and track them with (\ref{fold}):

\begin{center}
\begin{tabular}{ccc}
$\lambda_j$ & $p_j$ (C/m$^2$) & $d_j$ (C/m$^2$)\\ \hline
$-1$ & 0.706 & --\\
$-1/2$ & 0.849 & 0.143\\
$0$ & 0 & 0.155\\
$1/2$ & 0.155 & 0.155\\
$1$ & 0.298 & 0.143
\end{tabular}
\end{center}

The slope is at most $P_{\rm lin}$, so a step of $1/2$ in $\lambda$ changes $P$ by at most 0.157 C/m$^2$, below half a quantum. The tracking is safe, and half the sum of the four steps is 0.298 C/m$^2$, equal to $P_{\rm eff}$.

Comparing the two end states directly fails. Their true difference, 0.596 C/m$^2$, exceeds half a quantum, and the nearest-value rule assigns $-0.408$ C/m$^2$ instead. Half of that is $P_{\rm eff}-P_q/2=-0.204$ C/m$^2$, which has the wrong sign. Had the values been kept modulo $2P_q$, as spin pairing permits, the limit would have been $P_q$ and the direct comparison would have succeeded. With the finer modulus, the intermediate points secure the result.

Yours sincerely,

A theorist